# Why sorted bands ring at a crossing and the matrix H(k) does not

When two bands of different symmetry cross and the energies are sorted at each \(k\), the upper sorted band changes from one branch to the other, and its slope jumps by the difference \(\Delta v\) of the two velocities. Near the crossing the non-smooth part of the sorted band is \(\tfrac12\Delta v\,|k-k_0|\). It contains one constant, of dimension energy times length, and no length scale. The Fourier coefficient for a lattice vector of length \(L=Ra\) in a chain of period \(a\) is \((a/2\pi)\int E(k)e^{-ikL}dk\). The period enters only through the prefactor, and the integral over the kink has dimension energy per length and can be built only from \(\Delta v\) and \(L\), so it is a pure number times \(\Delta v/L^2\). The coefficient is therefore of order \(a\,\Delta v/(Ra)^2=J/R^2\) with \(J=\Delta v/a\). The same reasoning fixes the error of a fit to \(N\) points: the only wave number available is the spacing \(2\pi/Na\), so the error is of order \(\Delta v\cdot 2\pi/Na\sim J/N\), and the error of the velocity is of order \(\Delta v\) itself, with no power of \(N\) to reduce it. The matrix \(H(k)\) in a basis of localized orbitals is in a different position. Its Fourier coefficients are hopping integrals, they carry the decay length \(\xi\) of the orbitals, and the form \(e^{-L/\xi}\) is open to them. Nothing happens to the matrix elements at \(k_0\), because symmetry keeps the two branches from mixing and neither has any reason to be singular there.

The statement that the matrix interpolation does not ring needs one qualification. It has an oscillating error too, but the error is exponentially small in \(N\), and this holds only when \(H(k)\) is analytic in a strip about the real axis.

## The model and its matrix

Hartree atomic units are used. With \(x=ka\), a periodic function and its coefficients are related by
\[ f(x)=\sum_R f_R\,e^{iRx},\qquad f_R=\frac1{2\pi}\int_{-\pi}^{\pi}f(x)\,e^{-iRx}\,dx , \]
and a band velocity is \(dE/dk=a\,dE/dx\). A prime means \(d/dx\).

The chain lies along \(z\) and has two orbitals per site, A of \(d\sigma\) type and B of \(d\pi\) type. A mirror plane containing the axis leaves A unchanged and reverses the sign of B, so every matrix element between A and B vanishes. The on-site energies are \(e_\alpha\) and the hoppings are \(t_\alpha q_\alpha^{|R|-1}\) with \(0<q_\alpha<1\). The geometric series gives
\[ \sum_{R\ge1}q^R\cos Rx=\mathrm{Re}\,\frac{qe^{ix}}{1-qe^{ix}}=\mathrm{Re}\,\frac{qe^{ix}(1-qe^{-ix})}{|1-qe^{ix}|^2}=\frac{q\cos x-q^2}{1-2q\cos x+q^2}, \]
and dividing by \(q\) and adding the terms \(\pm R\),
\[ \varepsilon_\alpha(x)=e_\alpha+2t_\alpha\,\frac{\cos x-q_\alpha}{1-2q_\alpha\cos x+q_\alpha^2}. \]
The chosen inputs are \(a=5.1\) bohr \(=2.6988\) Å, \(e_A=0\), \(t_A=-0.032\) Ha \(=-0.8708\) eV, \(q_A=0.3\), \(e_B=-0.010\) Ha \(=-0.2721\) eV, \(t_B=0.018\) Ha \(=0.4898\) eV and \(q_B=0.2\).

Let \(d=\varepsilon_A-\varepsilon_B\) and \(c=\cos x\). The quotient rule gives \(d\varepsilon_\alpha/dc=2t_\alpha(1-q_\alpha^2)/(1-2q_\alpha c+q_\alpha^2)^2\), negative for A and positive for B, so \(d\) decreases with \(c\) and increases with \(x\) on \((0,\pi)\). It has at most one zero there, and that zero is simple. A root search finds it at \(x_0=1.209936\), that is \(k_0=0.237242\) bohr\(^{-1}=0.448323\) Å\(^{-1}\), at the energy \(-0.003868\) Ha \(=-0.1053\) eV. The derivatives there are
\[ J=d'(x_0)=0.110687\ \text{Ha}=3.0120\ \text{eV},\qquad K=d''(x_0)=-0.081900\ \text{Ha}=-2.2286\ \text{eV}, \]
and the velocity difference is \(Ja=0.110687\times5.1=0.5645\) Ha bohr \(=8.1287\) eV Å. Since \(d\) is even, there is a second crossing at \(-x_0\).

A Wannier basis need not be symmetry adapted, so the basis is taken to be a pair of hybrids, rotated from A and B by a constant angle \(\theta=30^\circ\). With \(U\) the rotation matrix with rows \((\cos\theta,-\sin\theta)\) and \((\sin\theta,\cos\theta)\), \(H=U\,\mathrm{diag}(\varepsilon_A,\varepsilon_B)\,U^{T}\) has the elements
\[ H_{11}=\bar\varepsilon+\tfrac12 d\cos2\theta,\qquad H_{22}=\bar\varepsilon-\tfrac12 d\cos2\theta,\qquad H_{12}=H_{21}=\tfrac12 d\sin2\theta , \]
where \(\bar\varepsilon=(\varepsilon_A+\varepsilon_B)/2\) and the identities \(\cos^2\theta=(1+\cos2\theta)/2\), \(\sin^2\theta=(1-\cos 2\theta)/2\), \(\sin\theta\cos\theta=\tfrac12\sin2\theta\) were used. A rotation preserves the operator norm, and \(|t_A|>|t_B|\), \(q_A>q_B\), so for \(R\neq0\)
\[ \|H(R)\|=|t_A|\,q_A^{|R|-1}\propto e^{-\kappa|R|},\qquad \kappa=-\ln q_A=1.20397 . \]
The decay length is \(a/\kappa=4.2360\) bohr \(=2.2416\) Å.

The exponential is a general consequence of analyticity. Suppose \(f\) is periodic and analytic for \(|\mathrm{Im}\,x|<\kappa\), and take \(R>0\) and \(\kappa'<\kappa\). Cauchy's theorem on the rectangle with corners \(\pm\pi\) and \(\pm\pi-i\kappa'\) moves the integral to the lower side, because the two vertical sides carry equal integrands by periodicity and are traversed in opposite directions. On the lower side \(e^{-iR(x-i\kappa')}=e^{-iRx}e^{-R\kappa'}\), so
\[ |f_R|\le e^{-\kappa' R}\max_x|f(x-i\kappa')| . \]
For \(R<0\) the contour moves up. In the model the denominator factorizes as \((1-qe^{ix})(1-qe^{-ix})\) and vanishes at \(x=\pm i\ln q\). The nearest poles are those of band A at distance \(\kappa\) from the real axis, which agrees with the rate read from the hoppings.

## What sorting does

The eigenvalues of a real symmetric \(2\times2\) matrix are half the trace plus or minus \(\sqrt{(H_{11}-H_{22})^2/4+H_{12}^2}\). Here the radicand is \(\tfrac14d^2(\cos^22\theta+\sin^22\theta)=d^2/4\), and the sorted bands take the non-negative root:
\[ E_\pm=\bar\varepsilon\pm w,\qquad w=\tfrac12|d| . \]
The trace and the determinant are polynomials in the matrix elements and remain analytic. The modulus appears only on taking the non-negative square root of a square. The slope of \(w\) goes from \(-J/2\) to \(+J/2\) at \(x_0\), a jump \(J\), as the opening argument assumed.

Since \(w\) is even and \(d<0\) on \((0,x_0)\), \(d>0\) on \((x_0,\pi)\),
\[ w_R=\frac1\pi\int_0^\pi w\cos Rx\,dx=\frac1{2\pi}\left[-\int_0^{x_0}d\cos Rx\,dx+\int_{x_0}^{\pi}d\cos Rx\,dx\right]. \]
Define \(G=d\sin Rx/R+d'\cos Rx/R^2-d''\sin Rx/R^3\). On differentiating, the terms \(\pm d'\sin Rx/R\) cancel and the terms \(\pm d''\cos Rx/R^2\) cancel, leaving \(G'=d\cos Rx-d'''\sin Rx/R^3\). At \(0\) and \(\pi\) the sine vanishes, and \(d'\) vanishes because \(d\) is even about both points, so \(G(0)=G(\pi)=0\). The first integral, with its minus sign, contributes \(-G(x_0)\) from its upper limit, and the second contributes \(-G(x_0)\) from its lower limit. For an analytic function these two would cancel, and the sign flip makes them add. With \(d(x_0)=0\), \(G(x_0)=J\cos Rx_0/R^2-K\sin Rx_0/R^3\), and
\[ w_R=-\frac{J\cos Rx_0}{\pi R^2}+\frac{K\sin Rx_0}{\pi R^3}+\frac1{2\pi R^3}\int_0^\pi \mathrm{sgn}(d)\,d'''\sin Rx\,dx . \]
One more integration by parts turns the last term into \(d'''(x_0)\cos Rx_0/(\pi R^4)\) plus a term bounded by \(\int_0^\pi|d''''|dx/(2\pi R^4)\), so it is \(O(R^{-4})\). The coefficients of the upper band are \(c_R=\bar\varepsilon_R+w_R\), and \(\bar\varepsilon_R\) is exponentially small, so the law holds for \(c_R\), and with opposite sign for \(E_-\). In hartree:

| \(R\) | \(\Vert H(R)\Vert\) | \(w_R\), quadrature | \(w_R\), two terms |
|---|---|---|---|
| 2 | 9.600e-03 | +9.950e-03 | +4.459e-03 |
| 5 | 2.592e-04 | −1.170e-03 | −1.323e-03 |
| 10 | 6.299e-07 | −3.027e-04 | −3.029e-04 |
| 20 | 3.719e-12 | −4.976e-05 | −4.975e-05 |

For \(R=5\), \(0.032\times0.3^4=2.592\times10^{-4}\). For \(R=10\) the envelope is \(J/(100\pi)=3.523\times10^{-4}\), and the cosine and the \(K\) term bring it to \(-3.029\times10^{-4}\). The two-term formula is asymptotic: it is wrong by a factor of two at \(R=2\), where the sorted coefficient and the hopping are of the same size, and it agrees to three figures in the rows \(R=10\) and \(R=20\). At \(R=20\) the sorted coefficient exceeds the hopping by seven orders of magnitude. Because of the factor \(\cos Rx_0\), single coefficients can be accidentally small, and convergence should be judged from the envelope.

## Interpolation from a grid

Take \(N=2M+1\) points \(x_j=2\pi j/N\), odd so that the range \(|R|\le M\) holds exactly one member of each class modulo \(N\). The interpolant is \(\tilde f(x)=\sum_{|R|\le M}\tilde f_Re^{iRx}\) with \(\tilde f_R=N^{-1}\sum_jf(x_j)e^{-iRx_j}\). Inserting the Fourier series of \(f\), which converges absolutely in all cases here, and using that \(N^{-1}\sum_je^{i(R'-R)x_j}\) is a geometric sum equal to 1 when \(R'-R\) is a multiple of \(N\) and 0 otherwise, gives \(\tilde f_R=\sum_mf_{R+mN}\). Every \(R\) can be written \(R=\bar R+mN\) with \(|\bar R|\le M\), and the interpolant puts \(f_R\) on the wrong harmonic \(\bar R\) whenever \(m\ne0\):
\[ \tilde f(x)-f(x)=\sum_{|R|>M}f_R\left(e^{i\bar Rx}-e^{iRx}\right),\qquad |\tilde f-f|\le2\sum_{|R|>M}|f_R| . \]
The identity holds element by element for a matrix, and the bound holds with the operator norm by the triangle inequality.

For the matrix of the model,
\[ \|\tilde H-H\|\le 2\cdot2\sum_{R=M+1}^\infty|t_A|q_A^{R-1}=\frac{4|t_A|\,q_A^{M}}{1-q_A}\equiv\eta . \]
Weyl's inequality passes this to the sorted eigenvalues. For two bands the proof is short. The upper eigenvalue is the maximum of \(\langle\psi|H|\psi\rangle\) over unit vectors. If \(\psi\) is the upper eigenvector of \(H\), then \(\tilde E_+\ge\langle\psi|\tilde H|\psi\rangle=E_++\langle\psi|\tilde H-H|\psi\rangle\ge E_+-\eta\). Exchanging the roles of \(H\) and \(\tilde H\) gives \(E_+\ge\tilde E_+-\eta\). The lower eigenvalue is the minimum, and the same two lines with reversed inequalities give \(|\tilde E_--E_-|\le\eta\). No gap appears in the argument, so the bound holds at the crossing as well as anywhere else. Eigenvectors can change strongly near a degeneracy, but the eigenvalues of a Hermitian matrix move at most as far as the norm of the perturbation.

The crossing itself survives exactly. Interpolation is linear and \(U\) is constant, so \(\tilde H=U\,\mathrm{diag}(\tilde\varepsilon_A,\tilde\varepsilon_B)U^T\). The function \(\tilde d=\tilde\varepsilon_A-\tilde\varepsilon_B\) is continuous and within \(2\eta\) of \(d\), so it still changes sign, at a point displaced by no more than about \(2\eta/J\). The sorted eigenvalues of \(\tilde H\) contain \(|\tilde d|/2\), a true kink. The Fourier sum carries only analytic functions, and the kink is produced afterwards by the diagonalization at each \(k\).

## The truncated series: ripples and the Gibbs overshoot

The shape of the ringing is clearest for the partial sum \(S_M=c_0+2\sum_{R=1}^Mc_R\cos Rx\) of the exact series of \(E_+\). With \(u=x-x_0\) and the leading term of \(c_R\),
\[ S_M-E_+=-2\sum_{R>M}c_R\cos Rx=\frac J\pi\sum_{R>M}\frac{\cos Ru+\cos R(x+x_0)}{R^2}+O(M^{-2}), \]
by \(2\cos Rx\cos Rx_0=\cos R(x-x_0)+\cos R(x+x_0)\). The \(K\) term is bounded by a multiple of \(\sum_{R>M}R^{-3}=O(M^{-2})\). The second cosine belongs to the kink at \(-x_0\), and a bound used several times below disposes of it. Multiplying by \(2\sin(\phi/2)\) makes the sum telescope,
\[ \sum_{R=M+1}^{n}\cos R\phi=\frac{\sin(n+\tfrac12)\phi-\sin(M+\tfrac12)\phi}{2\sin(\phi/2)}, \]
so these partial sums \(P_n\) obey \(|P_n|\le B=1/|\sin(\phi/2)|\), and the same bound holds for sines and for \(e^{iR\phi}\). For weights \(b_R\) decreasing to zero, summation by parts gives \(\sum_{R>M} b_R\cos R\phi=\sum_{n>M} P_n(b_n-b_{n+1})\), whose modulus is at most \(B\sum_{n>M}(b_n-b_{n+1})=B\,b_{M+1}\). With \(\phi=x+x_0\approx2x_0\), far from \(0\) and \(2\pi\), the far kink contributes \(O(M^{-2})\).

For the near term, \(\int_{R-1/2}^{R+1/2}\cos(su)\,ds=\cos(Ru)\,\sin(u/2)/(u/2)\), and \(1/s^2=1/R^2+O(R^{-3})\) on that interval. The sum therefore equals the integral from \(M'=M+\tfrac12\) to infinity, up to a factor \(1+u^2/24+\dots\) that is negligible for small \(u\) and an \(O(M^{-2})\) term. Integrating by parts with \(1/s^2=(-1/s)'\), and using \(\mathrm{Si}(y)=\int_0^y\sin t\,dt/t\) with \(\mathrm{Si}(\infty)=\pi/2\),
\[ \int_{M'}^\infty\frac{\cos su}{s^2}ds=\frac{\cos M'u}{M'}-|u|\int_{M'}^\infty\frac{\sin s|u|}{s}ds , \]
\[ S_M-E_+\approx\frac J\pi\left[\frac{\cos M'u}{M'}-|u|\left(\frac\pi2-\mathrm{Si}(M'|u|)\right)\right]. \]
At the crossing the fit lies above the true band by \(J/(\pi M')\): the V-shaped bottom of the upper band is rounded off. For \(M=100\), \(0.110687/(100.5\,\pi)=3.5058\times10^{-4}\) Ha, against \(3.5236\times10^{-4}\) Ha from the computed series. For \(M=50\) the pair is \(6.9768\times10^{-4}\) and \(6.9522\times10^{-4}\) Ha, and for \(M=200\) it is \(1.7573\times10^{-4}\) and \(1.7527\times10^{-4}\) Ha. Away from the crossing, integrate by parts the other way, with \(\cos su=(\sin su/u)'\): the integral is \(-\sin(M'u)/(M'^2u)+(2/u)\int_{M'}^\infty\sin(su)\,s^{-3}ds\), and a further integration by parts bounds the second piece by a constant over \(u^2M'^3\). For \(1/M'\ll|u|\ll1\), where this term exceeds the \(O(M^{-2})\) pieces dropped above, the error is thus \(-J\sin(M'u)/(\pi M'^2u)\), a ripple of period \(2\pi/M'\) that falls only as \(1/|u|\). One crossing contaminates the whole zone with a power-law tail.

The velocity fares worse. For \(u>0\) the differentiated series converges uniformly on any interval excluding the kinks, by the bound above with \(b_R=1/R\), so termwise differentiation is allowed:
\[ S_M'-E_+'=-\frac J\pi\sum_{R>M}\frac{\sin Ru}{R}+O(M^{-1})\approx -\frac J\pi\left[\frac\pi2-\mathrm{Si}(M'u)\right]. \]
The derivative of \(\mathrm{Si}(y)\) is \(\sin y/y\), which first changes sign at \(y=\pi\), so the overshoot peaks at \(u=\pi/M'\) with height \(J[\mathrm{Si}(\pi)/\pi-\tfrac12]=0.08949\,J\). This is the Gibbs phenomenon, and \(M\) sets its position and width and leaves its height alone. The computed overshoots in units of \(J\) are 0.0869, 0.0893 and 0.0898 for \(M=50,100,200\), scattered about the limit by the \(O(1/M)\) terms. In velocity the overshoot is \(0.08949\times8.1287=0.7274\) eV Å. A fit whose energies look converged can still give velocities that are wrong by a fixed fraction of \(Ja\) within a distance of order \(1/M'\) of the crossing. The error of the second derivative, which sets the inverse effective mass, is the derivative of \((J/\pi)\,\mathrm{Si}(M'u)\), namely \((J/\pi)\sin(M'u)/u\): it is of order \(JM'\) for \(|u|\lesssim1/M'\), and at fixed \(u\) it oscillates with amplitude \(J/(\pi|u|)\), which does not decrease with \(M\).

## The false gap on a grid

Interpolating \(E_+\) and \(E_-\) separately gives the difference \(2\tilde w\), since the interpolant of \(\bar\varepsilon\) cancels. At the crossing \(w(x_0)=0\), so \(2\tilde w(x_0)\) is a gap the true bands do not have. Write the leading coefficient as \(w_R\approx-(J/2\pi R^2)(e^{-iRx_0}+e^{iRx_0})\) and use \(e^{i\bar Rx_0}-e^{iRx_0}=e^{iRx_0}(e^{-imNx_0}-1)\):
\[ \tilde w(x_0)\approx\frac J{2\pi}\sum_{m\ne0}\left(1-e^{-imNx_0}\right)\sum_{R\in\text{block }m}\frac{1+e^{2iRx_0}}{R^2}. \]
Block \(m\) runs from \(mN-M\) to \(mN+M\). Within it the oscillating term is bounded by a constant over \(((|m|-\tfrac12)N)^2\), by summation by parts, and the sum over \(m\) of these bounds is \(O(N^{-2})\), as is the \(K\) term. For the rest, the unit intervals about the integers of the block cover \((m-\tfrac12)N\) to \((m+\tfrac12)N\), because \(M+\tfrac12=N/2\), so up to \(O(N^{-3})\)
\[ \sum_{\text{block }m}\frac1{R^2}\approx\frac1N\left(\frac1{m-\frac12}-\frac1{m+\frac12}\right)=\frac1{N(m^2-\frac14)} . \]
Blocks \(m\) and \(-m\) have the same sum, so the exponentials pair into \(2(1-\cos m\phi)\) with \(\phi=Nx_0\), and \(\tilde w(x_0)\approx(J/\pi N)\sum_{m\ge1}(1-\cos m\phi)/(m^2-\tfrac14)\).

The sum follows from the Fourier series of \(|\sin(\phi/2)|\). On \((0,2\pi)\), \(\sin(\phi/2)\cos m\phi=\tfrac12[\sin(m+\tfrac12)\phi-\sin(m-\tfrac12)\phi]\), and \(\int_0^{2\pi}\sin b\phi\,d\phi=(1-\cos2\pi b)/b=2/b\) for half-odd \(b\). The coefficient is \((1/4\pi)[2/(m+\tfrac12)-2/(m-\tfrac12)]=-1/[2\pi(m^2-\tfrac14)]\), which is \(2/\pi\) at \(m=0\). Hence \(|\sin(\phi/2)|=2/\pi-(1/\pi)\sum_{m\ge1}\cos m\phi/(m^2-\tfrac14)\). Setting \(\phi=0\) gives \(\sum_{m\ge1}1/(m^2-\tfrac14)=2\), and so the required sum is \(\pi|\sin(\phi/2)|\). The result is
\[ \tilde E_+(x_0)-\tilde E_-(x_0)=\frac{2J}{N}\left|\sin\frac{Nx_0}{2}\right|+O(N^{-2}). \]
It vanishes when \(Nx_0/2\pi\) is an integer, as it must, since the crossing is then a grid point and the interpolant passes through the data. It is largest, \(2J/N\), when the crossing lies midway between points. For \(N=81\), \(2J/N=2.7330\times10^{-3}\) Ha and \(Nx_0/2=49.0024\), whose sine has modulus 0.9530, giving \(2.6046\times10^{-3}\) Ha \(=70.88\) meV against the computed \(2.6215\times10^{-3}\) Ha. For \(N=161\) the formula gives 0.39 meV and for \(N=321\) it gives 10.35 meV. The gap grows on refining from 161 to 321 points, because \(161\,x_0/2\pi=31.003\) happens to put a grid point almost on the crossing.

For meshes of practical size the comparison reads, in meV:

| \(N\) | sorted error | false gap | gap formula | matrix error | bound \(\eta\) |
|---|---|---|---|---|---|
| 9 | 275.5 | 535.1 | 497.7 | 23.53 | 40.3 |
| 15 | 119.1 | 157.6 | 137.8 | 0.645 | 1.088 |
| 21 | 77.45 | 34.53 | 39.45 | 0.01743 | 0.02938 |
| 31 | 61.52 | 20.13 | 18.54 | 4.233e-05 | 7.14e-05 |

The errors are maxima over the zone, of \(E_+\) in the sorted case and of both bands in the matrix case. For \(N=15\), \(M=7\) and \(\eta=4\times0.032\times0.3^7/0.7=3.999\times10^{-5}\) Ha \(=1.088\) meV, while the actual error is \(2.370\times10^{-5}\) Ha. The matrix error stays near six tenths of the bound and follows \(q_A^M\): from \(N=21\) to \(31\) it falls by \(1.555\times10^{-9}/6.405\times10^{-7}=0.00243=0.3^5\). The sorted error falls from \(1.012\times10^{-2}\) to \(2.261\times10^{-3}\) Ha over the whole table. The gap formula differs from the computed gap by 7 to 14 per cent of the latter at these small \(N\), which is the \(O(N^{-2})\) remainder. The rows \(N=21\) and \(31\) show something the gap formula alone would hide. The false gap is small there, since \(Nx_0/2\pi\) is 4.04 and 5.97, yet the largest error of the band is several times half the gap. With a grid point near the crossing the interpolant is nearly right at \(x_0\), so the largest error lies elsewhere, and the bound of the next section shows that it cannot fall below the order \(J/N\). Putting the crossing on the mesh moves the error and does not remove it.

Sorting puts a kink in the bands, so their Fourier coefficients fall only as \(J/R^2\) and their grid interpolation opens a false gap of up to about \(2J/N\), while the error of the interpolated matrix is exponentially small in \(N\). It remains to show that no trigonometric fit of degree \(M\) can beat the order \(J/M\), and to treat star-function fits, avoided crossings and the cases where the statements fail.
